**Additive screening in a doped monolayer**

The program tests the static RPA result $\epsilon(q)=\kappa+r_0q+q_s/q$, where $\kappa$ is the mean permittivity of the surroundings, $r_0$ the Keldysh length and $q_s=e^2\Pi/(2\epsilon_0)$ the screening wavevector of carriers with polarizability $\Pi$. It asserts that a Poisson solution across a thin slab and a self-consistent Hartree calculation on a doped two-band lattice agree with the sum and disagree with the product. Further assertions cover the finite-temperature polarizability, the bubble orderings, the maximum excess, the relaxation rate, the phase shifts and the massive Dirac response. For rough MoS$_2$-on-SiO$_2$ parameters at $q=1$ nm$^{-1}$, the sum gives 24.69 and the product 54.47. The Born impurity mobility is 313 cm$^2$/Vs with the sum and 1272 cm$^2$/Vs with the product. The output also shows that the Born approximation is poor here: at the mean transport energy the full scattering rates differ between the two formulas by factors of 1.7 (attractive impurities) and 3.0 (repulsive). The Dirac-band shift of 0.00 at $q=1$ nm$^{-1}$ is a cancellation near that wavevector, not a general absence of corrections.

## Check in Python

```python
"""
Result under test: static RPA screening of a doped monolayer is
    eps(q) = kappa + r0*q + qs(q)/q,      qs = e^2 Pi(q)/(2 eps0),
and NOT (kappa + r0*q)*(1 + qs/(kappa*q)), which has an extra r0*qs/kappa.
kappa: mean permittivity of the two half-spaces; r0: Keldysh length;
Pi: positive static polarizability of free carriers (1/(eV nm^2));
W = e^2/(2 eps0 q eps): screened interaction (eV nm^2).
Energies are in eV and lengths in nm unless a name says otherwise.
"""
import itertools
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expit, jv, yv, jvp, yvp

# ---------- parameters: rough values for n-type monolayer MoS2 on SiO2 ----------
mass = 0.5                 # in free-electron masses
g = 4                      # spin times valley
r0 = 4.0                   # nm
eps_top, eps_bottom = 1.0, 3.9
density = 0.1              # 1/nm^2  (1e13 per cm^2)
impurities = 0.01          # 1/nm^2  (1e12 per cm^2)
temperature = 300.0        # K
thickness, eps_perp = 0.65, 6.0
gap = 1.8                  # eV, for the Dirac-band estimate
phonon_mobility = 150.0    # cm^2/Vs, assumed rough value

kappa = (eps_top + eps_bottom) / 2
coul = const.e / (2 * const.epsilon_0) * 1e9                 # e^2/(2 eps0), eV nm
h2 = const.hbar**2 / (mass * const.m_e * const.e) * 1e18     # hbar^2/m, eV nm^2
kT = const.k * temperature / const.e
dos = g / (2 * np.pi * h2)


def gauss(n, a, b):
    x, w = np.polynomial.legendre.leggauss(n)
    return (b - a) / 2 * x + (a + b) / 2, (b - a) / 2 * w


def chemical_potential(n):
    return kT * np.log(np.expm1(n / (dos * kT)))


T_NODES, T_WEIGHTS = gauss(200, 0.0, 1.0)


def polarizability(q, mu):
    q = np.atleast_1d(np.asarray(q, float))
    energy = h2 * q[:, None]**2 / 8 * (1 - T_NODES**2)
    return dos * expit((mu - energy) / kT) @ T_WEIGHTS


mu = chemical_potential(density)

# ---------- test: finite-temperature polarizability against a momentum sum ----------
step = 0.02
kx = (np.arange(-300, 300) + 0.5) * step
KX, KY = np.meshgrid(kx, kx, indexing="ij")
for q in (0.3, 1.0, 2.0):
    e_plus = h2 / 2 * ((KX + q / 2)**2 + KY**2)
    e_minus = h2 / 2 * ((KX - q / 2)**2 + KY**2)
    quotient = (expit((mu - e_minus) / kT) - expit((mu - e_plus) / kT)) / (e_plus - e_minus)
    direct = g * quotient.sum() * step**2 / (2 * np.pi)**2
    assert abs(direct / polarizability(q, mu)[0] - 1) < 1e-5

# ---------- screened interactions, with the polarizability tabulated ----------
x_table = np.linspace(0, 0.99, 1500)
pi_table = polarizability(x_table / (1 - x_table), mu)


def pi_fast(q):
    return np.interp(q / (1 + q), x_table, pi_table)


def w_sum(q):
    return coul / (kappa * q + r0 * q**2 + coul * pi_fast(q))


def w_product(q):
    return coul / ((kappa + r0 * q) * (q + coul * pi_fast(q) / kappa))


# ---------- test: Poisson equation across a slab that holds both responses ----------
def slab_epsilon(q, d, perp, pi_free, profile):
    """Effective eps of a slab; outer half-spaces enter by exact boundary fluxes."""
    n = 400
    h = d / n
    z = np.linspace(0, d, n + 1)
    cell = np.full(n + 1, h)
    cell[[0, -1]] = h / 2
    source = profile(z / d) * cell
    source = source / source.sum()
    in_plane = 1 + 2 * r0 / d
    matrix = np.diag(in_plane * q**2 * cell)
    i = np.arange(n)
    matrix[i, i] += perp / h
    matrix[i + 1, i + 1] += perp / h
    matrix[i, i + 1] -= perp / h
    matrix[i + 1, i] -= perp / h
    matrix[0, 0] += eps_bottom * q
    matrix[-1, -1] += eps_top * q
    matrix += 2 * coul * pi_free * np.outer(source, source)
    phi = np.linalg.solve(matrix, source)
    return 1 / (2 * q * (source @ phi))


for q in (0.1, 0.5, 1.5):
    for pi_free in (0.05, 1.0, 4.0):
        numeric = slab_epsilon(q, 1e-4, 1.0, pi_free, np.ones_like)
        added = kappa + r0 * q + coul * pi_free / q
        multiplied = (kappa + r0 * q) * (1 + coul * pi_free / (kappa * q))
        assert abs(numeric / added - 1) < 1e-3
        assert abs(numeric / multiplied - 1) > 0.02

# ---------- test: self-consistent Hartree response of a doped two-band lattice ----------
N, A, M, B = 24, 1.0, 0.5, 0.5
lat_mu, lat_T, lat_v, turns = 0.9, 0.1, 20.0, 3
sx = np.array([[0, 1], [1, 0]], complex)
sy = np.array([[0, -1j], [1j, 0]])
sz = np.diag([1.0, -1.0]).astype(complex)
ks = 2 * np.pi * np.arange(N) / N
shift = np.roll(np.eye(N), 1, axis=1)
sin_op, cos_op = (shift - shift.T) / 2j, (shift + shift.T) / 2
H0 = np.array([np.kron(sin_op, A * sx) + np.kron(np.eye(N), A * np.sin(k) * sy)
               + np.kron((M + B * (2 - np.cos(k))) * np.eye(N) - B * cos_op, sz) for k in ks])
wave = np.cos(2 * np.pi * turns * np.arange(N) / N)


def density_wave(u):
    energies, states = np.linalg.eigh(H0 + np.diag(np.repeat(u * wave, 2)))
    occupation = expit((lat_mu - energies) / lat_T)
    orbital = np.einsum("kij,kj->i", np.abs(states)**2, occupation) / N
    return 2 / N * wave @ orbital.reshape(N, 2).sum(axis=1)


u_ext = 1e-3
u_tot = brentq(lambda u: u - lat_v * density_wave(u) - u_ext, 0, u_ext, xtol=1e-13)
eps_hartree = u_ext / u_tot

bloch = np.array([[A * np.sin(a) * sx + A * np.sin(b) * sy
                   + (M + B * (2 - np.cos(a) - np.cos(b))) * sz for b in ks] for a in ks])
E1, U1 = np.linalg.eigh(bloch)
E2, U2 = np.roll(E1, -turns, axis=0), np.roll(U1, -turns, axis=0)
overlap = np.abs(np.einsum("abni,abnj->abij", U1.conj(), U2))**2
dE = E2[:, :, None, :] - E1[:, :, :, None]
f1, f2 = expit((lat_mu - E1) / lat_T), expit((lat_mu - E2) / lat_T)
df = f1[:, :, :, None] - f2[:, :, None, :]
slope = (f1 * (1 - f1) / lat_T)[:, :, :, None]
close = np.abs(dE) < 1e-9
pairs = overlap * np.where(close, slope, df / np.where(close, 1.0, dE))
pair_sum = pairs.sum(axis=(0, 1)) / N**2
a_inter = lat_v * (pair_sum[0, 1] + pair_sum[1, 0])
b_intra = lat_v * (pair_sum[0, 0] + pair_sum[1, 1])
eps_pairs = 1 + a_inter + b_intra
eps_pairs_product = (1 + a_inter) * (1 + b_intra)
eps_nested = (1 + a_inter) * (1 + b_intra / (1 + a_inter))
assert abs(eps_hartree / eps_pairs - 1) < 1e-4
assert abs(eps_hartree / eps_nested - 1) < 1e-4
assert abs(eps_hartree / eps_pairs_product - 1) > 0.05

# ---------- test: orderings of the two kinds of bubble in the series for 1/eps ----------
a, b, t = sp.symbols("a b t")
series_sum = sp.expand(sp.series(1 / (1 + t * (a + b)), t, 0, 5).removeO())
series_prod = sp.expand(sp.series(1 / ((1 + t * a) * (1 + t * b)), t, 0, 5).removeO())
for i, j in ((1, 1), (2, 1), (2, 2)):
    words = len(set(itertools.permutations("a" * i + "b" * j)))
    sign = (-1)**(i + j)
    assert sign * series_sum.coeff(t, i + j).coeff(a, i).coeff(b, j) == words
    assert sign * series_prod.coeff(t, i + j).coeff(a, i).coeff(b, j) == 1
words_22 = words

# ---------- largest relative excess of the product, and the harmless density ----------
qs0 = coul * polarizability(0.0, mu)[0]
c = np.sqrt(r0 * qs0) / kappa


def excess(q, qs):
    return (r0 * qs / kappa) / (kappa + r0 * q + qs / q)


peak = minimize_scalar(lambda s: -excess(np.exp(s), qs0), bounds=(-6, 6), method="bounded",
                       options={"xatol": 1e-9})
assert abs(-peak.fun / (c**2 / (1 + 2 * c)) - 1) < 1e-8
assert abs(np.exp(peak.x) / np.sqrt(qs0 / r0) - 1) < 1e-4
c10 = brentq(lambda y: y**2 / (1 + 2 * y) - 0.1, 0, 2)
qs10 = (c10 * kappa)**2 / r0
n10 = -dos * kT * np.log1p(-qs10 / (coul * dos))
q_scan = np.geomspace(1e-3, 20, 600)
excess10 = excess(q_scan, coul * polarizability(q_scan, chemical_potential(n10))).max()
assert excess10 <= 0.1 + 1e-6


# ---------- impurity scattering and mobility in the Born approximation ----------
THETA, THETA_W = gauss(200, 0.0, np.pi)


def born_width(k, w):
    """hbar/tau in eV for carriers of wavevector k."""
    k = np.atleast_1d(k)
    q = 2 * k[:, None] * np.sin(THETA / 2)
    return impurities / h2 * (w(q)**2 * (1 - np.cos(THETA))) @ THETA_W / np.pi


E_NODES, E_WEIGHTS = gauss(160, 0.0, 30 * kT)
f_nodes = expit((mu - E_NODES) / kT)
transport_weight = E_WEIGHTS * E_NODES * f_nodes * (1 - f_nodes)
transport_weight = transport_weight / transport_weight.sum()


def mobility(w):
    tau = const.hbar / const.e / born_width(np.sqrt(2 * E_NODES / h2), w)
    return const.e / (mass * const.m_e) * (transport_weight @ tau) * 1e4


mean_energy = transport_weight @ E_NODES
k_mean = np.sqrt(2 * mean_energy / h2)

# test: relaxation rate against the collision equation solved on a ring of angles
ring = 2 * np.pi * np.arange(400) / 400
for w in (w_sum, w_product):
    jump = impurities / h2 * w(2 * k_mean * np.abs(np.sin((ring[:, None] - ring) / 2)))**2 / 400
    collision = np.diag(jump.sum(axis=1)) - jump
    answer = np.linalg.lstsq(collision, np.cos(ring), rcond=1e-10)[0]
    assert abs(answer[0] * born_width(k_mean, w)[0] - 1) < 1e-3

mobility_metal = const.e * g**2 / (4 * np.pi**2 * const.hbar * impurities * 1e18) * 1e4
assert abs(mobility(lambda q: np.full_like(q, 1 / dos)) / mobility_metal - 1) < 1e-6
mob_sum, mob_product = mobility(w_sum), mobility(w_product)
assert mob_product > mob_sum


# ---------- beyond Born: partial-wave phase shifts from the reaction matrix ----------
def tan_phase_shifts(k, w, lmax):
    x, wx = np.polynomial.legendre.leggauss(64)
    p = k * (1 + x) / (1 - x)
    wp = wx * 2 * k / (1 - x)**2
    grid = np.append(p, k)
    angle = (np.arange(160) + 0.5) * np.pi / 160
    P, Q = grid[:, None, None], grid[None, :, None]
    potential = w(np.sqrt((P - Q)**2 + 4 * P * Q * np.sin(angle / 2)**2))
    propagator = np.append(wp * p / (k**2 - p**2), -k * np.sum(wp / (k**2 - p**2))) / (np.pi * h2)
    result = []
    for l in range(lmax + 1):
        v_l = potential @ np.cos(l * angle) / 160
        reaction = np.linalg.solve(np.eye(len(grid)) - v_l * propagator, v_l[:, -1])
        result.append(-reaction[-1] / (2 * h2))
    return np.array(result)


def full_width(k, w):
    delta = np.arctan(tan_phase_shifts(k, w, 14))
    return 4 * h2 * impurities * np.sum(np.sin(np.diff(delta))**2)


# test: phase shifts of a Gaussian potential against the radial wave equation
for height in (0.1, -0.1):
    k_test, r_end = 0.5, 8.0
    from_matrix = tan_phase_shifts(k_test, lambda q: height * np.pi * np.exp(-q**2 / 4), 1)
    for l in (0, 1):
        def radial(r, y):
            return [y[1], -y[1] / r + (l**2 / r**2 - k_test**2
                                       + 2 / h2 * height * np.exp(-r**2)) * y[0]]
        start = 1e-4
        y0 = [1.0, 0.0] if l == 0 else [start, 1.0]
        R, dR = solve_ivp(radial, (start, r_end), y0, rtol=1e-9, atol=1e-12).y[:, -1]
        s = k_test * r_end
        from_wave = ((k_test * jvp(l, s) * R - jv(l, s) * dR)
                     / (k_test * yvp(l, s) * R - yv(l, s) * dR))
        assert abs(from_matrix[l] - from_wave) < 1e-3 * abs(from_wave) + 1e-5

# test: a weak copy of the screened potential must return the Born rate
weak = full_width(k_mean, lambda q: 1e-3 * w_sum(q)) / 1e-6
assert abs(weak / born_width(k_mean, w_sum)[0] - 1) < 5e-3
born_s, born_p = born_width(k_mean, w_sum)[0], born_width(k_mean, w_product)[0]
attract_s, repel_s = (full_width(k_mean, lambda q, s=s: s * w_sum(q)) for s in (-1, 1))
attract_p, repel_p = (full_width(k_mean, lambda q, s=s: s * w_product(q)) for s in (-1, 1))

# ---------- massive Dirac band: are the two polarizabilities independent of doping? ----------
half = gap / 2
v2 = half * h2             # (hbar v)^2 for the same band-edge mass


def dirac_carriers(q, occupation, filled):
    """Change of total Pi on doping; filled = integral of occupation above the band edge."""
    energy = np.sqrt(half**2 + v2 * q**2 * (1 - T_NODES**2) / 4)
    inner = occupation(energy) * (2 * energy - v2 * q**2 / (2 * energy))
    return g / (4 * np.pi * v2) * (inner @ T_WEIGHTS + 2 * filled)


def dirac_undoped(q):
    x, wx = np.polynomial.legendre.leggauss(120)
    scale = half / np.sqrt(v2)
    k = (scale * (1 + x) / (1 - x))[:, None]
    weight = wx * 2 * scale / (1 - x)**2 * k[:, 0]
    angle = 2 * np.pi * (np.arange(64) + 0.5) / 64
    ep = np.sqrt(half**2 + v2 * (k**2 + q**2 / 4 + k * q * np.cos(angle)))
    em = np.sqrt(half**2 + v2 * (k**2 + q**2 / 4 - k * q * np.cos(angle)))
    mixing = (1 - (half**2 + v2 * (k**2 - q**2 / 4)) / (ep * em)) / 2
    return 2 * g / (2 * np.pi) * weight @ (mixing / (ep + em)).mean(axis=1)


fermi = half + 0.1
for q in (0.5, 1.0, 1.8):
    assert q < 2 * np.sqrt((fermi**2 - half**2) / v2)
    total = dirac_undoped(q) + dirac_carriers(q, np.ones_like, fermi - half)
    assert abs(total / (g * fermi / (2 * np.pi * v2)) - 1) < 1e-5
r0_dirac = coul * g / (12 * np.pi * half)
assert abs(coul * dirac_undoped(0.05) / 0.05**2 / r0_dirac - 1) < 1e-3

band_e, band_w = gauss(200, half, half + 30 * kT)


def dirac_density(m):
    return g / (2 * np.pi * v2) * band_w @ (band_e * expit((m - band_e) / kT))


mu_dirac = brentq(lambda m: dirac_density(m) - density, half - 0.3, half + 0.3)
filled_T = kT * np.log1p(np.exp((mu_dirac - half) / kT))
q_ref = 1.0
pi_ref = polarizability(q_ref, mu)[0]
eps_ref = kappa + r0 * q_ref + coul * pi_ref / q_ref
pi_dirac = dirac_carriers(q_ref, lambda e: expit((mu_dirac - e) / kT), filled_T)
dirac_shift = coul / q_ref * (pi_dirac - pi_ref)
eps_slab = slab_epsilon(q_ref, thickness, eps_perp, pi_ref, lambda s: np.sin(np.pi * s)**2)


def with_phonons(m):
    return 1 / (1 / m + 1 / phonon_mobility)


# ---------- printed results ----------
print(f"mass {mass} m0, degeneracy {g}, r0 {r0} nm, kappa {kappa:.2f}")
print(f"carriers {density*1e14:.1e} /cm2, impurities {impurities*1e14:.1e} /cm2")
print(f"temperature {temperature:.0f} K, kT {kT*1e3:.2f} meV")
print(f"e^2/(2 eps0) {coul:.4f} eV nm, hbar^2/m {h2:.4f} eV nm2")
print(f"density of states D {dos:.3f} /(eV nm2)")
print(f"Fermi energy at 0 K {density/dos*1e3:.1f} meV, mu at T {mu*1e3:.1f} meV")
print(f"2 kF {2*np.sqrt(4*np.pi*density/g):.3f} /nm")
print(f"qs(q=0): at 0 K {coul*dos:.2f} /nm, at T {qs0:.2f} /nm")
for q in (0.1, 0.3, 1.0):
    qs = coul * polarizability(q, mu)[0]
    good, cross = kappa + r0 * q + qs / q, r0 * qs / kappa
    print(f"q {q} /nm: r0 q {r0*q:.2f}, qs {qs:.2f} /nm, qs/q {qs/q:.2f}")
    print(f"  eps sum {good:.2f}, cross term {cross:.2f}, product {good+cross:.2f}")
    print(f"  W sum {coul/(q*good):.4f}, W product {coul/(q*(good+cross)):.4f} eV nm2")
    print(f"  product/sum {1+cross/good:.3f}, 1+r0 q/kappa {1+r0*q/kappa:.3f}")
print(f"constant-qs peak excess {-peak.fun:.2f} at q {np.exp(peak.x):.2f} /nm")
print(f"excess below 10% for density under {n10*1e14:.2e} /cm2")
print(f"  largest excess there with full Pi(q) {excess10:.4f}")
print(f"lattice: inter part {a_inter:.4f}, intra part {b_intra:.4f}")
print(f"lattice eps: Hartree {eps_hartree:.5f}, sum {eps_pairs:.5f}")
print(f"lattice eps: product {eps_pairs_product:.5f}")
print(f"orderings of two a and two b bubbles: {words_22}")
print(f"impurity mobility: sum {mob_sum:.1f} cm2/Vs")
print(f"impurity mobility: product {mob_product:.1f} cm2/Vs")
print(f"mobility ratio product/sum {mob_product/mob_sum:.2f}")
print(f"mobility for W = 1/D {mobility_metal:.1f} cm2/Vs")
print(f"assumed phonon mobility {phonon_mobility:.0f} cm2/Vs")
print(f"with phonons: sum {with_phonons(mob_sum):.1f} cm2/Vs")
print(f"with phonons: product {with_phonons(mob_product):.1f} cm2/Vs")
print(f"transport mean energy {mean_energy*1e3:.1f} meV, k {k_mean:.3f} /nm")
print(f"Born hbar/tau there: sum {born_s*1e3:.3f}, product {born_p*1e3:.3f} meV")
print(f"full/Born rate, sum: attract {attract_s/born_s:.3f}, repel {repel_s/born_s:.3f}")
print(f"full/Born rate, product: attract {attract_p/born_p:.3f}, repel {repel_p/born_p:.3f}")
print(f"full rate sum/product: attract {attract_s/attract_p:.2f}, repel {repel_s/repel_p:.2f}")
print(f"slab {thickness} nm, eps_perp {eps_perp}: eps at 1/nm {eps_slab:.2f}")
print(f"  relative to thin sheet {100*(eps_slab/eps_ref-1):.1f} %")
print(f"Dirac gap {gap} eV: two-band share of r0 {r0_dirac:.2f} nm")
print(f"  shift of eps at 1/nm {dirac_shift:.2f} ({100*dirac_shift/eps_ref:.1f} %)")
print("all tests passed")
```

It prints:

```
mass 0.5 m0, degeneracy 4, r0 4.0 nm, kappa 2.45
carriers 1.0e+13 /cm2, impurities 1.0e+12 /cm2
temperature 300 K, kT 25.85 meV
e^2/(2 eps0) 9.0476 eV nm, hbar^2/m 0.1524 eV nm2
density of states D 4.177 /(eV nm2)
Fermi energy at 0 K 23.9 meV, mu at T 10.9 meV
2 kF 1.121 /nm
qs(q=0): at 0 K 37.79 /nm, at T 22.82 /nm
q 0.1 /nm: r0 q 0.40, qs 22.78 /nm, qs/q 227.78
  eps sum 230.63, cross term 37.19, product 267.82
  W sum 0.3923, W product 0.3378 eV nm2
  product/sum 1.161, 1+r0 q/kappa 1.163
q 0.3 /nm: r0 q 1.20, qs 22.42 /nm, qs/q 74.74
  eps sum 78.39, cross term 36.61, product 114.99
  W sum 0.3847, W product 0.2623 eV nm2
  product/sum 1.467, 1+r0 q/kappa 1.490
q 1.0 /nm: r0 q 4.00, qs 18.24 /nm, qs/q 18.24
  eps sum 24.69, cross term 29.78, product 54.47
  W sum 0.3664, W product 0.1661 eV nm2
  product/sum 2.206, 1+r0 q/kappa 2.633
constant-qs peak excess 1.73 at q 2.39 /nm
excess below 10% for density under 8.02e+10 /cm2
  largest excess there with full Pi(q) 0.0977
lattice: inter part 0.3206, intra part 2.6819
lattice eps: Hartree 4.00250, sum 4.00250
lattice eps: product 4.86226
orderings of two a and two b bubbles: 6
impurity mobility: sum 313.1 cm2/Vs
impurity mobility: product 1272.0 cm2/Vs
mobility ratio product/sum 4.06
mobility for W = 1/D 615.7 cm2/Vs
assumed phonon mobility 150 cm2/Vs
with phonons: sum 101.4 cm2/Vs
with phonons: product 134.2 cm2/Vs
transport mean energy 64.9 meV, k 0.923 /nm
Born hbar/tau there: sum 7.834, product 1.745 meV
full/Born rate, sum: attract 0.666, repel 0.262
full/Born rate, product: attract 1.725, repel 0.397
full rate sum/product: attract 1.73, repel 2.96
slab 0.65 nm, eps_perp 6.0: eps at 1/nm 24.56
  relative to thin sheet -0.5 %
Dirac gap 1.8 eV: two-band share of r0 1.07 nm
  shift of eps at 1/nm 0.00 (0.0 %)
all tests passed
```
